# Electron-mediated coupling of two phosphorus nuclei in silicon below the singlet-triplet crossing: test program

```python
"""Nuclear coupling mediated by two donor electrons in the polarized state T-.
H = EZ (S1z+S2z) - En (I1z+I2z) + J S1.S2 + A1 S1.I1 + A2 S2.I2
EZ, En : electron and nuclear Zeeman splittings; J : singlet-triplet splitting
A1, A2 : contact hyperfine constants; all spins are 1/2.
Result under test, for J < EZ and A << gap_S:
  K (I1x I2x + I1y I2y),  K = (A1 A2/4) (1/gap_S - 1/gap_T),
  gap_T = EZ + En,  gap_S = EZ + En - J.
The reference is diagonalization of the full 16 x 16 Hamiltonian.
"""
from functools import lru_cache, reduce
from itertools import product
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh
from pyscf import gto, ao2mo

# ---------- spin operators: order electron 1, electron 2, nucleus 1, nucleus 2
half = [np.array([[0, 1], [1, 0]]) / 2,
        np.array([[0, -1j], [1j, 0]]) / 2,
        np.diag([0.5, -0.5])]


def embed(matrix, place, count):
    return reduce(np.kron, [matrix if k == place else np.eye(2)
                            for k in range(count)])


SPIN = [[embed(m, p, 4) for m in half] for p in range(4)]
NUC = [[embed(m, p, 2) for m in half] for p in range(2)]
TOTAL_Z = np.rint(np.diag(sum(s[2] for s in SPIN)).real).astype(int)


def dot(a, b):
    return sum(x @ y for x, y in zip(a, b)).real


EXCHANGE = dot(SPIN[0], SPIN[1])
CONTACT1 = dot(SPIN[0], SPIN[2])
CONTACT2 = dot(SPIN[1], SPIN[3])
ELECTRON_Z = (SPIN[0][2] + SPIN[1][2]).real
NUCLEAR_Z = (SPIN[2][2] + SPIN[3][2]).real


def full_h(EZ, En, J, A1, A2):
    return (EZ * ELECTRON_Z - En * NUCLEAR_Z + J * EXCHANGE
            + A1 * CONTACT1 + A2 * CONTACT2)


def sector_levels(h, m):
    idx = np.flatnonzero(TOTAL_Z == m)
    return np.linalg.eigvalsh(h[np.ix_(idx, idx)])


def exact_splitting(EZ, En, J, A1, A2):
    levels = sector_levels(full_h(EZ, En, J, A1, A2), -1)
    return levels[1] - levels[0]


def ising_from_levels(EZ, En, J, A):
    h = full_h(EZ, En, J, A, A)
    return (sector_levels(h, 0)[0] + sector_levels(h, -2)[0]
            - sum(sector_levels(h, -1)[:2]))


# ---------- derived formulas
def coupling(EZ, En, J, A1, A2):
    return A1 * A2 / 4 * (1 / (EZ + En - J) - 1 / (EZ + En))


def closed_form(EZ, En, J, A):
    def push(gap):
        return 0.5 * A**2 / (np.hypot(gap, A) + gap)
    return push(EZ + En - J) - push(EZ + En)


def detuning(EZ, En, J, A1, A2):
    inverse_sum = 1 / (EZ + En) + 1 / (EZ + En - J)
    return (A1 - A2) / 2 + (A1**2 - A2**2) * inverse_sum / 8


def derived_h(EZ, En, J, A1, A2):
    one = np.eye(4)
    inverse_sum = 1 / (EZ + En) + 1 / (EZ + En - J)
    h = (-EZ + J / 4) * one
    for A, spin in zip((A1, A2), NUC):
        h = h - (En + A / 2) * spin[2]
        h = h - inverse_sum * A**2 / 8 * (one / 2 + spin[2])
    flip = NUC[0][0] @ NUC[1][0] + NUC[0][1] @ NUC[1][1]
    return h + coupling(EZ, En, J, A1, A2) * flip


def block_h(EZ, En, J, A1, A2):
    """Effective 4 x 4 Hamiltonian from exact low-lying eigenvectors."""
    energy, vec = np.linalg.eigh(full_h(EZ, En, J, A1, A2))
    left, _, right = np.linalg.svd(vec[12:, :4])
    rotation = left @ right
    return rotation @ np.diag(energy[:4]) @ rotation.T


# every element of the effective Hamiltonian: the error must be cubic in A
errors = [np.abs(block_h(1, 6e-4, 0.5, 0.01 * s, 0.007 * s)
                 - derived_h(1, 6e-4, 0.5, 0.01 * s, 0.007 * s)).max()
          for s in (1, 0.5)]
error_ratio = errors[0] / errors[1]
assert abs(error_ratio - 8) < 0.5

# the first Ising term, third order in A
ising_test = ising_from_levels(1, 6e-4, 0.8, 2e-4)
ising_formula = 2 * coupling(1, 6e-4, 0.8, 2e-4, 2e-4)**2 / 2e-4
assert abs(ising_test / ising_formula - 1) < 0.02


# ---------- exchange of the hydrogenic pair, full CI in a finite basis
@lru_cache(maxsize=None)
def exchange_h2(distance, basis="aug-cc-pvtz"):
    mol = gto.M(atom=[("H", (0, 0, 0)), ("H", (0, 0, distance))],
                unit="Bohr", basis=basis, verbose=0)
    norm, vec = np.linalg.eigh(mol.intor("int1e_ovlp"))
    x = vec / np.sqrt(norm)
    n = x.shape[1]
    core = x.T @ (mol.intor("int1e_kin") + mol.intor("int1e_nuc")) @ x
    eri = ao2mo.kernel(mol.intor("int2e", aosym="s4"), x, compact=False)
    pair = eri.reshape(n, n, n, n).transpose(0, 2, 1, 3).copy()
    diag = np.arange(n)
    for k in diag:
        pair[:, k, :, k] += core
        pair[k, :, k, :] += core
    pair = pair.reshape(n * n, n * n)
    lowest = []
    for sign, offset in ((1, 0), (-1, 1)):
        i, j = np.triu_indices(n, offset)
        weight = np.where(i == j, np.sqrt(0.5), 1.0)
        mat = (pair[np.ix_(i * n + j, i * n + j)]
               + sign * pair[np.ix_(i * n + j, j * n + i)])
        mat = mat * np.outer(weight, weight)
        lowest.append(eigh(mat, eigvals_only=True, subset_by_index=[0, 0])[0])
    return lowest[1] - lowest[0]


# ---------- worked example: rough typical values for phosphorus in silicon
field, temperature = 2.0, 0.1            # T, K
A = 4.9e-7                               # eV
g_electron, g_nucleus = 2.0, 2.3
permittivity, radius = 11.7, 2.0         # relative, nm
lattice = 0.543                          # nm
valley_fraction = 0.85                   # valley position in units 2 pi/lattice
mu_B = sc.value("Bohr magneton in eV/T")
mu_N = sc.value("nuclear magneton in eV/T")
planck = sc.h / sc.e                     # eV s
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9   # eV nm
EZ = g_electron * mu_B * field
En = g_nucleus * mu_N * field
separation = 20 * lattice


def donor_exchange(distance, a, basis="aug-cc-pvtz"):
    return (exchange_h2(round(distance / a, 8), basis)
            * coulomb / (permittivity * a))


J = donor_exchange(separation, radius)
J_small_basis = donor_exchange(separation, radius, "aug-cc-pvdz")
assert abs(J_small_basis / J - 1) < 0.2
assert 0 < J < EZ
gap_T, gap_S = EZ + En, EZ + En - J
K = coupling(EZ, En, J, A, A)
K_exact = exact_splitting(EZ, En, J, A, A)
assert abs(K / K_exact - 1) < 1e-3

# closed form against diagonalization, up to zero gap_S (J = EZ + En)
for J_try in (0.3 * EZ, J, 0.99 * EZ, gap_T):
    direct = exact_splitting(EZ, En, J_try, A, A)
    assert abs(closed_form(EZ, En, J_try, A) / direct - 1) < 1e-6
K_crossing = exact_splitting(EZ, En, gap_T, A, A)

# sensitivity to exchange
step = 1e-3
slope = (np.log(exact_splitting(EZ, En, J * (1 + step), A, A))
         - np.log(exact_splitting(EZ, En, J * (1 - step), A, A))) / (2 * step)
assert abs(slope / (gap_T / gap_S) - 1) < 1e-3


# swap of antiparallel nuclei, and its loss when the donors are unequal.
# The operation is of iSWAP type, not a SWAP gate: apart from single-spin
# phases, the exchanged amplitudes gain a factor -i, so it can entangle.
def transfer(A1, A2, time):
    energy, vec = np.linalg.eigh(full_h(EZ, En, J, A1, A2))
    phase = np.exp(-2j * np.pi * (energy - energy[0]) * time / planck)
    return abs(np.sum(vec[14] * phase * vec[13]))**2


swap_time = planck / (2 * K)
swap_probability = transfer(A, A, swap_time)
assert swap_probability > 0.999
mismatch = 2 * K / (1 + A / 2 * (1 / gap_T + 1 / gap_S))
A1, A2 = A + mismatch / 2, A - mismatch / 2
split_formula = np.hypot(coupling(EZ, En, J, A1, A2),
                         detuning(EZ, En, J, A1, A2))
split_direct = exact_splitting(EZ, En, J, A1, A2)
assert abs(split_formula / split_direct - 1) < 3e-4
half_transfer = transfer(A1, A2, planck / (2 * split_direct))
assert abs(half_transfer - 0.5) < 2e-3

# ---------- sizes of neglected effects
levels = np.array([-EZ + J / 4, J / 4, -3 * J / 4, EZ + J / 4])
kT = sc.k * temperature / sc.e
boltzmann = np.exp(-(levels - levels[0]) / kT)
thermal = boltzmann[1:].sum() / boltzmann.sum()
dipole_unit = sc.mu_0 / (4 * np.pi) / (separation * 1e-9)**3 * sc.e
electron_dipole = dipole_unit * (g_electron * mu_B)**2
nuclear_dipole = dipole_unit * (g_nucleus * mu_N)**2
rho = separation / radius
overlap = rho**3 / 4 * quad(
    lambda t: (2 * t**2 - 2 / 3) * np.exp(-rho * t), 1, np.inf,
    epsabs=1e-14)[0]
assert abs(overlap / ((1 + rho + rho**2 / 3) * np.exp(-rho)) - 1) < 1e-6


# This factor holds for isotropic envelopes only. Donor envelopes in silicon
# are anisotropic: moves within the plane normal to the donor axis then keep
# roughly 0.6 of J, and a valley position of 0.84 instead of 0.85 lowers J at
# the target by only about 6 percent. J at the target is then itself larger,
# about 3e-4 eV in a Heitler-London estimate. That exceeds EZ at 2 T, so the
# pair would lie beyond the crossing, where the formula for K does not apply.
def valley_factor(cells, fraction=valley_fraction):
    return np.mean(np.cos(2 * np.pi * fraction * np.array(cells)))**2


def valley_overlap_ratio(cells):
    """Squared overlap with six valleys over that of bare envelopes."""
    k0 = 2 * np.pi * valley_fraction / lattice
    valleys = [s * k0 * np.eye(3)[a] for a in range(3) for s in (1, -1)]
    x = np.arange(-15, 27, 0.02)
    shifts = np.array(cells) * lattice
    envelope = [np.exp(-(x**2 + (x - d)**2) / (2 * radius**2)) for d in shifts]
    total = 0
    for p, q in product(valleys, valleys):
        total += np.prod([np.sum(envelope[c] * np.exp(
            -1j * p[c] * x + 1j * q[c] * (x - shifts[c])))
            for c in range(3)]) / 6
    return abs(total)**2 / np.prod([e.sum() for e in envelope])**2


for site in ((20, 0, 0), (20.5, 0.5, 0), (19.5, 0, 0.5)):
    assert abs(valley_overlap_ratio(site) - valley_factor(site)) < 1e-6

neighbours = [s for s in product((-0.5, 0, 0.5), repeat=3)
              if np.count_nonzero(s) == 2]
moved_J = []
for shift in neighbours:
    site = np.array([20.0, 0, 0]) + shift
    moved_J.append(valley_factor(site) * donor_exchange(
        lattice * np.linalg.norm(site), radius))
moved_K = [coupling(EZ, En, value, A, A) for value in moved_J]

# ---------- printed numbers
print(f"magnetic field: {field:.1f} T; temperature: {temperature:.1f} K")
print(f"hyperfine constant A (rough): {A:.2e} eV")
print(f"g electron, g nucleus (rough): {g_electron:.1f}, {g_nucleus:.1f}")
print(f"relative permittivity (rough): {permittivity:.1f}")
print(f"donor radius (rough): {radius:.1f} nm")
print(f"lattice constant (rough): {lattice:.3f} nm")
print(f"separation: {separation:.2f} nm = {separation*10:.1f} angstrom")
print(f"separation / donor radius: {rho:.2f}")
print(f"donor energy unit: {coulomb/(permittivity*radius):.4f} eV")
print(f"H2 full-CI splitting, scaled units: {exchange_h2(round(rho, 8)):.3e}")
print(f"exchange J, triple-zeta basis: {J:.3e} eV")
print(f"exchange J, double-zeta basis: {J_small_basis:.3e} eV")
print(f"electron Zeeman splitting EZ: {EZ:.4e} eV")
print(f"nuclear Zeeman splitting En: {En:.3e} eV")
print(f"J/EZ: {J/EZ:.3f}")
print(f"gap to T0: {gap_T:.4e} eV")
print(f"gap to S: {gap_S:.4e} eV")
print(f"A/gap to S: {A/gap_S:.2e}")
print(f"K second order: {K:.4e} eV = {K/planck/1e3:.1f} kHz")
print(f"K from diagonalization: {K_exact:.4e} eV")
print(f"relative excess of second order: {K/K_exact-1:.1e}")
print(f"Ising term, levels: {ising_from_levels(EZ, En, J, A):.2e} eV")
print(f"Ising term, 2K^2/A: {2*K**2/A:.2e} eV")
print(f"error ratio on halving A: {error_ratio:.2f}")
print(f"swap time, antiparallel nuclei (iSWAP type): {swap_time*1e6:.2f} microseconds")
print(f"swap probability: {swap_probability:.5f}")
print(f"A1-A2 for half transfer: {mismatch:.2e} eV")
print(f"same, relative to A: {100*mismatch/A:.3f} percent")
print(f"half-transfer probability, full dynamics: {half_transfer:.4f}")
print(f"d ln K/d ln J: {slope:.3f}")
print("J/EZ, K second order (eV), K diagonalization (eV):")
for ratio in (0.25, 0.5, 0.75, 0.9, 0.99, 0.999):
    print(f"  {ratio:.3f}  {coupling(EZ, En, ratio*EZ, A, A):.3e}"
          f"  {exact_splitting(EZ, En, ratio*EZ, A, A):.3e}")
print(f"K at zero gap to S: {K_crossing:.3e} eV; A/2: {A/2:.3e} eV")
print(f"thermal energy: {kT:.2e} eV")
print(f"electron population outside T-: {thermal:.1e}")
print(f"electron dipolar energy: {electron_dipole:.1e} eV")
print(f"nuclear dipolar energy: {nuclear_dipole:.1e} eV")
print(f"squared orbital overlap: {overlap**2:.1e}")
for a in (1.8, 2.2):
    print(f"J/EZ for donor radius {a:.1f} nm: "
          f"{donor_exchange(separation, a)/EZ:.2f}")
print(f"valley position (rough): {valley_fraction:.2f} x 2 pi/lattice")
print(f"valley factor at target, isotropic envelopes: {valley_factor((20, 0, 0)):.3f}")
print(f"same, valley position 0.84, isotropic envelopes: {valley_factor((20, 0, 0), 0.84):.3f}")
print(f"valley factor, neighbour, isotropic envelopes: {valley_factor((20.5, 0.5, 0)):.3f}")
print(f"J, 12 neighbour sites, isotropic envelopes: {min(moved_J):.1e} to {max(moved_J):.1e} eV")
print(f"K, 12 neighbour sites, isotropic envelopes: {min(moved_K):.1e} to {max(moved_K):.1e} eV")
print("all good")
```

Printed output:

```
magnetic field: 2.0 T; temperature: 0.1 K
hyperfine constant A (rough): 4.90e-07 eV
g electron, g nucleus (rough): 2.0, 2.3
relative permittivity (rough): 11.7
donor radius (rough): 2.0 nm
lattice constant (rough): 0.543 nm
separation: 10.86 nm = 108.6 angstrom
separation / donor radius: 5.43
donor energy unit: 0.0615 eV
H2 full-CI splitting, scaled units: 2.542e-03
exchange J, triple-zeta basis: 1.565e-04 eV
exchange J, double-zeta basis: 1.528e-04 eV
electron Zeeman splitting EZ: 2.3154e-04 eV
nuclear Zeeman splitting En: 1.450e-07 eV
J/EZ: 0.676
gap to T0: 2.3168e-04 eV
gap to S: 7.5225e-05 eV
A/gap to S: 6.51e-03
K second order: 5.3885e-10 eV = 130.3 kHz
K from diagonalization: 5.3885e-10 eV
relative excess of second order: 1.5e-05
Ising term, levels: 1.18e-12 eV
Ising term, 2K^2/A: 1.19e-12 eV
error ratio on halving A: 8.14
swap time, antiparallel nuclei (iSWAP type): 3.84 microseconds
swap probability: 0.99998
A1-A2 for half transfer: 1.07e-09 eV
same, relative to A: 0.219 percent
half-transfer probability, full dynamics: 0.5000
d ln K/d ln J: 3.080
J/EZ, K second order (eV), K diagonalization (eV):
  0.250  8.629e-11  8.629e-11
  0.500  2.588e-10  2.588e-10
  0.750  7.753e-10  7.753e-10
  0.900  2.317e-09  2.317e-09
  0.990  2.414e-08  2.390e-08
  0.999  1.591e-07  1.205e-07
K at zero gap to S: 2.447e-07 eV; A/2: 2.450e-07 eV
thermal energy: 8.62e-06 eV
electron population outside T-: 1.6e-04
electron dipolar energy: 1.7e-10 eV
nuclear dipolar energy: 6.6e-17 eV
squared orbital overlap: 5.1e-03
J/EZ for donor radius 1.8 nm: 0.28
J/EZ for donor radius 2.2 nm: 1.35
valley position (rough): 0.85 x 2 pi/lattice
valley factor at target, isotropic envelopes: 1.000
same, valley position 0.84, isotropic envelopes: 0.592
valley factor, neighbour, isotropic envelopes: 0.068
J, 12 neighbour sites, isotropic envelopes: 8.5e-06 to 1.3e-05 eV
K, 12 neighbour sites, isotropic envelopes: 9.9e-12 to 1.6e-11 eV
all good
```
